# Why one subband loses the polaron shift in wide GaAs wells

An electron in GaAs polarizes the lattice around it and so lowers its own energy. For rough GaAs parameters, second-order perturbation theory gives a bulk lowering of 2.58 meV. If the same theory is applied to a quantum well, but the electron may visit only the lowest subband during the virtual emission of a phonon, the lowering is 0.79 meV in a 100 nm well and 0.50 meV in a 200 nm well, and it tends to zero as the well widens. This cannot be right: an electron 50 nm from the nearest wall is in bulk GaAs. The coupling and the perturbation theory are sound. The fault is in the intermediate states that were left out.

## The model

The electron has a parabolic, isotropic mass \(m\) and moves between infinite barriers at \(z=0\) and \(z=L\). It starts at rest in the plane, in subband 1, at zero temperature. It couples to bulk longitudinal optical phonons of energy \(\hbar\omega\). Lengths are measured in \(r_p=\sqrt{\hbar/2m\omega}\) and energies in \(\hbar\omega\), so that a wavevector \(k\) carries the kinetic energy \(k^2\). The subbands are

\[
\phi_n=\sqrt{2/L}\,\sin k_nz,\qquad k_n=n\pi/L,
\]

with energies \(k_n^2\). For a phonon with in-plane wavevector \(q\) and normal component \(q_z\), the squared Fröhlich coupling is \(4\pi\alpha/[V(q^2+q_z^2)]\), where \(V\) is the crystal volume and

\[
\alpha=\frac{e^2}{8\pi\varepsilon_0 r_p\hbar\omega}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right).
\]

Emission leaves the electron in subband \(n\) with in-plane recoil \(-\mathbf q\). The energy excess of this state is \(D_n=1+q^2+k_n^2-k_1^2\). Writing the second-order shift as \(-\alpha\hbar\omega\,S\), with \(S=\sum_nS_n\), we have

\[
S_n=\int\frac{d^2q\,dq_z}{(2\pi)^3}\,\frac{4\pi}{q^2+q_z^2}\,\frac{|\langle n|e^{-iq_zz}|1\rangle|^2}{D_n}.
\]

Since \(D_n\) does not contain \(q_z\), that integral can be done first. It is \(\int dq_z\,e^{iq_z(z-z')}/(q^2+q_z^2)=(\pi/q)e^{-q|z-z'|}\). With \(d^2q=2\pi q\,dq\), the factors combine to \(4\pi\cdot2\pi q\cdot(\pi/q)/(8\pi^3)=1\), leaving

\[
S_n=\int_0^\infty dq\,\frac{F_n(q)}{D_n},\qquad
F_n=\iint dz\,dz'\,\phi_n\phi_1(z)\,e^{-q|z-z'|}\,\phi_n\phi_1(z').
\]

## What the lowest subband can do

For \(n=1\) the density is \(\phi_1^2=\rho/L\), with \(\rho=1-\cos bz\) and \(b=2\pi/L\). The function \(u(z)=\int_0^L e^{-q|z-z'|}\rho(z')dz'\) obeys \(u''-q^2u=-2q\rho\), with \(u'=qu\) at \(z=0\) and \(u'=-qu\) at \(z=L\). Its solution is

\[
u=\frac2q-\frac{2q\cos bz}{q^2+b^2}+A\left(e^{-qz}+e^{-q(L-z)}\right),\qquad A=-\frac{b^2}{q(q^2+b^2)},
\]

where \(A\) follows from the condition at \(z=0\): the terms in \(e^{-qL}\) cancel and \(-2qA=2b^2/(q^2+b^2)\) remains. In \(F_1=L^{-2}\int\rho u\,dz\), the first two terms of \(u\) give \(2L/q+qL/(q^2+b^2)\). Each exponential gives \(\int\rho e^{-qz}dz=(1-e^{-qL})\,b^2/[q(q^2+b^2)]\). With \(x=qL\),

\[
F_1=\frac2x+\frac{x}{x^2+4\pi^2}-\frac{32\pi^4(1-e^{-x})}{x^2(x^2+4\pi^2)^2}\;\longrightarrow\;\frac3x\quad(x\gg1).
\]

Along \(z\), an electron confined to \(\phi_1\) acts on the lattice as a rigid, smooth charge cloud of width \(L\). A polarization wave whose period along \(z\) is much shorter than \(L\) has positive and negative half-waves in equal measure within the cloud and hardly couples to it.

The shift follows from \(S_1=L^{-1}\int_0^\infty dx\,F_1/(1+x^2/L^2)\). Subtract the tail \(3/x\) for \(x>1\) and add it back. The added part is

\[
3\int_1^\infty\frac{dx}{x(1+x^2/L^2)}=\tfrac32\ln(1+L^2)\to3\ln L .
\]

The subtracted integral converges without the denominator, which may therefore be set to 1 for large \(L\). Hence

\[
S_1\simeq\frac{3\ln L+C}{L},\qquad C=\int_0^1F_1\,dx+\int_1^\infty\left(F_1-\frac3x\right)dx=-2.03,
\]

where the value of \(C\) comes from numerical quadrature. This is the vanishing shift.

## Where the missing part went

The subbands form a complete set, \(\sum_n\phi_n(z)\phi_n(z')=\delta(z-z')\). Therefore

\[
\sum_nF_n(q)=\int dz\,\phi_1^2(z)=1
\]

for every \(q\) and every width. The coupling strength does not weaken in a wide well; it moves out of subband 1, which keeps only the share \(3/(qL)\) when \(qL\gg1\), into the others.

To see where it goes, take \(n\gg1\) and write \(\phi_n\phi_1=L^{-1}[\cos k_{n-1}z-\cos k_{n+1}z]\). Away from the walls, \(e^{-q|z-z'|}\) acting on \(\cos kz\) multiplies it by \(2q/(q^2+k^2)\). At the walls the two cosines nearly cancel, so wall terms are small. Each cosine has \(\int\cos^2=L/2\), and with \(k_{n\pm1}\approx k_n\) the two together give \(F_n\simeq2q/[L(q^2+k_n^2)]\). Neglecting \(k_1^2\) in \(D_n\) and setting \(w=q^2\),

\[
S_n\simeq\frac1L\int_0^\infty dw\left[\frac1{w+k_n^2}-\frac1{w+1+k_n^2}\right]=\frac1L\ln\left(1+\frac1{k_n^2}\right).
\]

Each term vanishes as \(L\) grows, but the levels \(k_n\) are spaced by \(\pi/L\), so the number of terms in a given range of \(k\) grows as \(L\). The part of \(S\) from subbands with \(k_n<K\) becomes an integral, done by parts:

\[
\frac1\pi\int_0^K\ln\left(1+\frac1{k^2}\right)dk=\frac1\pi\left[K\ln\left(1+\frac1{K^2}\right)+2\arctan K\right].
\]

It tends to 1 as \(K\to\infty\), and it reaches 0.90 at \(K\approx3.1\). What must be covered is a range of recoil momentum of a few \(1/r_p\), whatever the width. The number of subbands in that range is about \(3.1L/\pi\approx L\).

The argument that higher subbands may be dropped because they lie higher in energy compares the wrong quantities. The gap \(k_n^2-k_1^2\) has to be large against the phonon energy, which is 1 here, and in a wide well many subbands fail that condition.

## The full sum

The sum can also be done without following individual subbands. With \(\kappa^2=1+q^2-k_1^2\), the resolvent is

\[
\sum_n\frac{\phi_n(z)\phi_n(z')}{\kappa^2+k_n^2}=\frac{\sinh\kappa z_<\,\sinh\kappa(L-z_>)}{\kappa\sinh\kappa L},
\]

where \(z_<\) and \(z_>\) are the smaller and larger of \(z,z'\). It solves \(-G''+\kappa^2G=\delta(z-z')\) with zeros at the walls. Far from them it becomes \(e^{-\kappa|z-z'|}/2\kappa\), whose range is at most about \(r_p\). This is the physical content of the full sum: superposed subbands let the electron respond locally, on the scale \(r_p\), although \(\phi_1\) itself extends over \(L\).

In a wide well \(\phi_1\) hardly changes over this range. With \(v=z'-z\) and \(k_1\to0\),

\[
S\to\int_0^\infty dq\int_{-\infty}^{\infty}dv\,\frac{e^{-(q+\kappa)|v|}}{2\kappa}=\int_0^\infty\frac{dq}{\kappa(\kappa+q)}=\int_0^\infty e^{-t}dt=1 .
\]

The substitution is \(q=\sinh t\), for which \(\kappa=\cosh t\), \(dq=\kappa\,dt\) and \(\kappa+q=e^t\). The bulk shift \(-\alpha\hbar\omega\) is restored.

The leading width correction comes from keeping \(k=k_1<1\). The standing wave adds a factor \(\cos kv\), and the \(v\) integral becomes \(s/[\kappa(s^2+k^2)]\) with \(s=q+\kappa\). Put \(c^2=1-k^2\), \(q=c\sinh t\) and \(y=s=ce^t\). Then \(dq/\kappa=dt=dy/y\), and

\[
S\simeq\int_c^\infty\frac{dy}{y^2+k^2}=\frac{\arcsin k}{k}\simeq1+\frac{\pi^2}{6L^2}.
\]

The added energy is \(-\alpha k_1^2/6\): the confinement energy is that of a particle with mass \(m(1+\alpha/6)\), to first order in \(\alpha\). Walls alter the response only in a layer of thickness about 1, where \(\phi_1^2\simeq2\pi^2z^2/L^3\), so they enter at order \(L^{-3}\).

The same estimate answers an objection. Subbands 1 and 3 approach each other as \(L\) grows, and phonons can mix them, which might invalidate nondegenerate perturbation theory. But in the bulk the second-order response conserves momentum, so this mixing is also a wall effect of order \(\alpha L^{-3}\), while the spacing \(8\pi^2/L^2\) falls more slowly. At \(L=60\), numerical integration with the resolvent gives a coupling of \(5.2\times10^{-5}\alpha\), against a spacing of 0.022.

## Two limits that mark the boundaries

In a narrow well \(F_1\to1\) and \(S_1\to\int_0^\infty dq/(1+q^2)=\pi/2\), the strictly two-dimensional result. For \(n\ge2\) we have \(D_n\ge q^2+3\pi^2/L^2\), and these subbands share a total weight of at most 1. Together they add at most

\[
\int_0^\infty\frac{dq}{q^2+3\pi^2/L^2}=\frac{L}{2\sqrt3},
\]

which vanishes with \(L\). The one-subband calculation is therefore justified when \(E_2-E_1\gg\hbar\omega\). Infinite barriers allow this gap to grow without bound, but a finite barrier does not. In GaAs with a 0.25 eV barrier and the same mass throughout, the lowest state supplies about 85 % of the shift at 3 and 5 nm and only 74 % at 1 nm, where the electron spreads into the barrier. The total is about −2.9 meV at 3 and 5 nm and −2.7 meV at 1 nm, far from the two-dimensional −4.05 meV.

Completeness alone is not enough. If all subbands are kept but \(k_n^2-k_1^2\) is dropped from \(D_n\), the sum rule gives \(S=\pi/2\) at every width, 57 % above the bulk value in a wide well. The recoil energy along \(z\) is needed as well.

## GaAs wells

Take the rough values \(m=0.067\,m_e\), \(\hbar\omega=36\) meV, \(\varepsilon_\infty=10.9\) and \(\varepsilon_s=12.9\). They give \(r_p=3.97\) nm, \(\alpha=0.0716\) and \(\alpha\hbar\omega=2.58\) meV. The table holds numerical integrals over \(q\): \(S_1\) from \(F_1\), and the total from the resolvent. The last column adds the \(S_n\) one by one, with \(F_n\) found in the same way as \(F_1\).

| Width (nm) | One subband (meV) | All (meV) | Subbands for 90 % |
|---|---|---|---|
| 5 | −2.88 | −3.12 | 1 |
| 10 | −2.40 | −2.86 | 2 |
| 20 | −1.86 | −2.69 | 5 |
| 50 | −1.20 | −2.60 | 12 |
| 100 | −0.79 | −2.58 | 25 |
| 200 | −0.50 | −2.58 | 50 |

For 100 nm, \(L=25.16\), and the one-subband law gives \((3\times3.225-2.03)/25.16=0.304\), or −0.78 meV, close to the integrated −0.79 meV. Subband 2 lies only 1.7 meV above subband 1, far less than 36 meV, and contributes −0.31 meV. The first ten subbands supply 78 % of the total and the first twenty 88 %.

Real wells depart from the model in several ways. In the model the 5 nm ground level lies at about 0.22 eV. With a barrier of roughly 0.25 eV and the same mass throughout, it lies near 0.08 eV and the shift is −2.88 meV instead of −3.12 meV, so that row illustrates the formula and not a device. For levels far below the barrier top, the wavefunction decays over about 1.5 nm in the barrier; widening the well by this length on each side reduces the shift by 3 % at 10 nm and by 0.01 % at 100 nm. In wide wells some of the required states lie above the barrier (at 100 nm, those beyond about the 21st), and there the continuum takes the place of the high subbands.

Phonons change too. Those whose potential vanishes at the interfaces carry 57 % of the shift at 10 nm and 93 % at 100 nm; the rest belongs to modes whose frequencies depend on the barrier material. Nonparabolicity matters as well. A bulk estimate with a 1.5 eV gap, \(\varepsilon(1+\varepsilon\hbar\omega/E_g)=q^2\) for the recoil energy \(\varepsilon\), and \(q\) cut off at \(2\pi/(0.565\text{ nm})\) raises the shift by about 20 % over the parabolic band with the same cut-off. This is an overestimate, because it ignores the reduced overlap of the band states: with the overlap of a two-band model the increase is about 6 %. Both figures depend on the cut-off, so neither is a correction to apply.

The assumption that only subband 1 is occupied is fragile in wide wells. In a 100 nm well at low electron density, subband 1 holds 99 % of the electrons at 4.2 K but only 69 % at 20 K, where thermal LO phonons are still negligible. A field along \(z\) mixes the subbands. At 0.17 kV/cm the potential drop across the well equals \(E_2-E_1\), yet the ground state is still 97 % subband 1; at ten times this field the share is 43 %. The electron may thus occupy another subband or, in a field, a superposition of subbands. Neither revives the vanishing shift as long as the occupied state varies slowly over \(r_p\), which is all that the local response needs to restore the bulk value.
